\section*{Logarithmic-Derivative Errors of Kleinman-Bylander, Ultrasoft and Two-Projector Operators for 2p}

\section{Problem}

An electron moves in the potential $-Z/r$ with $Z=1$. In the $l=1$ channel its reduced radial function $u(r)$, which is $r$ times the radial wave function, obeys $Hu=Eu$ with
\begin{equation}
H=T-\frac{Z}{r},\qquad T=-\frac12\frac{d^2}{dr^2}+\frac1{r^2}.
\end{equation}
Hartree atomic units are used. The regular solution starts as $r^2$. The 2p state has energy $\varepsilon=-Z^2/8=-0.125$ hartree, which is the reference energy.

Inside a sphere of radius $R=2$ bohr the Coulomb potential and the 2p wave are replaced by smooth functions, and a separable operator acting within the sphere repairs the scattering. The quality of the repair is measured by the logarithmic derivative $L(E)=u'(R)/u(R)$, because this number is all that the region outside the sphere learns about the inside. A tilde marks pseudo quantities, $x=E-\varepsilon$, and brackets $\langle f|g\rangle$ are integrals over $0<r<R$.

\textbf{The data.} Scale the 2p wave to one at $R$:
\begin{equation}
\phi_1(r)=\frac{r^2}{4}\,e^{1-r/2},\qquad \phi_1(R)=1 .
\end{equation}
Let $u_E$ be the regular solution with $u_E(R)=1$. Differentiating $(H-E)u_E=0$ with respect to $E$ gives $(H-E)\,\partial_Eu_E=u_E$. The derivative at $E=\varepsilon$ is the second wave:
\begin{equation}
(H-\varepsilon)\phi_2=\phi_1,\qquad \phi_2(R)=0. \label{phi2}
\end{equation}
Each wave is pseudized as $\tilde\phi_i=r^2(c_0+c_2r^2+c_4r^4)$ with value, slope and curvature matched at $R$. For $\phi_1$ this is the same as matching $f=\phi_1/r^2$, for which $f=\frac14$, $f'=-\frac18$ and $f''=\frac1{16}$ at $r=2$:
\begin{equation}
c_0+4c_2+16c_4=\tfrac14,\quad 4c_2+32c_4=-\tfrac18,\quad 2c_2+48c_4=\tfrac1{16}.
\end{equation}
Twice the third equation minus the second gives $64c_4=\frac14$. Hence $c_4=\frac1{256}$, $c_2=-\frac1{16}$ and $c_0=\frac7{16}$. The local potential is an even quartic matched to $-1/r$ in the same way,
\begin{equation}
V_{\rm loc}=-\tfrac{15}{16}+\tfrac5{32}r^2-\tfrac3{256}r^4 ,
\end{equation}
and $K=T+V_{\rm loc}$.

\textbf{The questions.}
(a) From these data build a Kleinman-Bylander (KB) operator and an ultrasoft operator with one projector each, and an ultrasoft operator with two projectors.
(b) How does the error $\tilde L-L$ of each depend on $x$ near the reference energy?
(c) How large are the errors one hartree above it, at $E=0.875$ hartree?

The pseudo wave $\tilde\phi_1$ does not conserve the norm, and the KB form has no overlap term to make up for this. For a fair comparison, treat also a KB operator built from a norm-conserving version of $\tilde\phi_1$.

\section{First estimate by scaling}

Two quantities set the scale. The first is the norm missing from the pseudo wave. Since $\int_0^2r^4e^{-r}dr=24-168e^{-2}$,
\begin{equation}
\langle\phi_1|\phi_1\rangle=\frac{e^2}{16}\left(24-168e^{-2}\right)=0.5836\ \text{bohr}.
\end{equation}
With $y=r^2/4$ the pseudo wave is $r^2(7-4y+y^2)/16$, and $\int_0^2r^4y^m\,dr=32/(5+2m)$, so
\begin{equation}
\langle\tilde\phi_1|\tilde\phi_1\rangle=\frac18\left(\frac{49}5-\frac{56}7+\frac{30}9-\frac8{11}+\frac1{13}\right)=0.5604\ \text{bohr}.
\end{equation}
The deficit is $q=0.0232$ bohr. The second quantity is the distance $\Delta$ from $\varepsilon$ to the lowest energy at which $u(R)=0$, where $L$ has a pole. Diagonalization puts this pole at $1.576$ hartree, so $\Delta=1.701$ hartree.

The slope of $L$ is fixed by the norm inside the sphere, so an uncorrected deficit should cost about $2qx$. An operator that restores the norm should have an error of second order. One that also reproduces the first-order change of the wave should have an error of fourth order, if $L$ is stationary with respect to errors of the wave. Taking each further power of $x$ to bring a factor $x/\Delta$, one guesses at $x=1$ hartree
\begin{equation}
\begin{aligned}
\text{KB:}\quad &2qx\approx0.046,\\
\text{one-projector ultrasoft:}\quad &2qx\,(x/\Delta)\approx0.027,\\
\text{two-projector ultrasoft:}\quad &2qx\,(x/\Delta)^3\approx0.009,
\end{aligned}
\label{guess}
\end{equation}
all in bohr$^{-1}$. The powers are so far heuristic, and the prefactors are guesses.

\section{Exact solution}

\subsection{The operators}

Let $n=1$ or $2$ be the number of waves. The true waves obey $H\phi_j=\sum_k\phi_k\Lambda_{kj}$, with
\begin{equation}
\Lambda=\varepsilon\ \ (n=1),\qquad
\Lambda=\begin{pmatrix}\varepsilon&1\\0&\varepsilon\end{pmatrix}\ \ (n=2),
\end{equation}
where the second column is \eqref{phi2}. The pseudo waves fail to obey the same relation with $K$ by
\begin{equation}
\chi_j=\sum_k\tilde\phi_k\Lambda_{kj}-K\tilde\phi_j .
\end{equation}
These functions vanish at $R$, because values, curvatures and potentials are matched there, and they are set to zero outside. Define
\begin{equation}
B_{ij}=\langle\tilde\phi_i|\chi_j\rangle,\qquad \beta_i=\sum_j\chi_j(B^{-1})_{ji},
\end{equation}
assuming that $B$ is invertible. Then $\langle\tilde\phi_k|\beta_i\rangle=\sum_jB_{kj}(B^{-1})_{ji}=\delta_{ki}$, and $\sum_i\beta_iB_{ij}=\chi_j$. Now set
\begin{equation}
\begin{aligned}
\tilde H&=K+\sum_{ij}|\beta_i\rangle D_{ij}\langle\beta_j|,\\
\tilde S&=1+\sum_{ij}|\beta_i\rangle Q_{ij}\langle\beta_j|,\qquad D=B+Q\Lambda .
\end{aligned}
\end{equation}
For any $Q$ the pseudo waves satisfy the relation wanted:
\begin{equation}
\tilde H\tilde\phi_j=K\tilde\phi_j+\chi_j+\sum_i\beta_i(Q\Lambda)_{ij}
=\sum_k\tilde S\tilde\phi_k\Lambda_{kj}. \label{pseudo}
\end{equation}

The operators differ in $Q$ and $n$. KB has $n=1$ and $Q=0$, so that its nonlocal part is $|\chi_1\rangle B^{-1}\langle\chi_1|$. The ultrasoft operators take
\begin{equation}
Q_{ij}=\langle\phi_i|\phi_j\rangle-\langle\tilde\phi_i|\tilde\phi_j\rangle . \label{Q}
\end{equation}
Inserting the definitions of $B$ and $\chi_j$, the pseudo overlaps cancel and
\begin{equation}
D_{ij}=\langle\phi_i|H|\phi_j\rangle-\langle\tilde\phi_i|K|\tilde\phi_j\rangle . \label{D}
\end{equation}
This $D$ is symmetric. Exchanging $i$ and $j$ changes each term by a boundary expression in values and slopes at $R$, and these agree for true and pseudo waves. Equations \eqref{Q} and \eqref{D} are the one-centre differences of the projector augmented-wave (PAW) method. For a fixed potential, PAW with these waves and projectors therefore leads to the same radial equation as the ultrasoft operator.

In numbers, KB has $D=B=-0.02888$. The one-projector ultrasoft operator has
\begin{equation}
D=-0.02888+(0.02321)(-0.125)=-0.03178 .
\end{equation}
For two projectors $Q_{11}=0.02321$, $Q_{12}=0.02457$ and $Q_{22}=0.02301$. The matrix $B$ is not symmetric, with $B_{12}=-0.03368$ and $B_{21}=-0.01047$, but $D$ is:
\begin{equation}
\begin{aligned}
D_{12}&=B_{12}+Q_{11}+\varepsilon Q_{12}=-0.0135,\\
D_{21}&=B_{21}+\varepsilon Q_{12}=-0.0135 .
\end{aligned}
\end{equation}

The norm-conserving wave is $\tilde\phi_1+a h$ with $h=r^2(1-r^2/R^2)^3$. The function $h$ vanishes at $R$ with its first two derivatives, so the matching survives. The condition $a^2\langle h|h\rangle+2a\langle h|\tilde\phi_1\rangle=q$ has one positive and one negative root, and the one of smaller magnitude is $a=0.0721$. For this wave \eqref{Q} gives $Q=0$, so its KB and one-projector ultrasoft operators coincide.

\subsection{An identity for the error}

Take the trial function $t=\phi_1$ for $n=1$ and $t=\phi_1+x\phi_2$ for $n=2$. In the first case $(H-E)t=-x\phi_1$. In the second,
\begin{equation}
(H-E)t=-x\phi_1+x(\phi_1-x\phi_2)=-x^2\phi_2 .
\end{equation}
In both cases $(H-E)t=-x^n\phi_n$. By \eqref{pseudo} the same algebra gives $(\tilde H-E\tilde S)\tilde t=-x^n\tilde S\tilde\phi_n$ for the pseudo partner $\tilde t$. Both functions equal one at $R$, and their slopes there are equal.

For regular functions $f$ and $g$, integration by parts gives
\begin{equation}
\langle f|(H-E)g\rangle-\langle g|(H-E)f\rangle=-\tfrac12\left[fg'-f'g\right]_{r=R}. \label{green}
\end{equation}
With $f=u_E$, whose value and slope at $R$ are $1$ and $L$, and $g=t$, this reads $-x^n\langle u_E|\phi_n\rangle=-\frac12[t'(R)-L]$, or
\begin{equation}
L=t'(R)-2x^n\langle u_E|\phi_n\rangle . \label{L}
\end{equation}
For $n=1$ and $x\to0$ it gives $dL/dE=-2\langle\phi_1|\phi_1\rangle$, which is the link between slope and norm used in the estimate. Equation \eqref{green} also holds with $\tilde H-E\tilde S$, since the separable terms are symmetric and cancel. Hence $\tilde L=t'(R)-2x^n\langle\tilde u_E|\tilde S|\tilde\phi_n\rangle$, and
\begin{equation}
\tilde L-L=-2x^n\left[\langle\tilde u_E|\tilde S|\tilde\phi_n\rangle-\langle u_E|\phi_n\rangle\right]. \label{diff}
\end{equation}

Next write $u_E=t+d$. Then $d(R)=0$ and $(H-E)d=x^n\phi_n$. If $E$ is not a level of the sphere with zero boundary value, $d=x^n(H-E)^{-1}\phi_n$, where the inverse is taken with that boundary condition. The pseudo remainder is treated alike. With
\begin{equation}
\begin{aligned}
G_n&=\langle\phi_n|(H-E)^{-1}|\phi_n\rangle,\\
\tilde G_n&=\langle\tilde S\tilde\phi_n|(\tilde H-E\tilde S)^{-1}|\tilde S\tilde\phi_n\rangle,
\end{aligned}
\end{equation}
the bracket in \eqref{diff} becomes
\begin{equation}
\langle\tilde t|\tilde S|\tilde\phi_n\rangle-\langle t|\phi_n\rangle+x^n(\tilde G_n-G_n).
\end{equation}
For the ultrasoft operators $\langle\tilde\phi_i|\tilde S|\tilde\phi_j\rangle=\langle\tilde\phi_i|\tilde\phi_j\rangle+Q_{ij}=\langle\phi_i|\phi_j\rangle$, so the first two terms cancel. They also cancel for the norm-conserving KB operator. For plain KB they leave $-q$. Therefore
\begin{equation}
\tilde L-L=2xq_{\rm u}-2x^{2n}(\tilde G_n-G_n), \label{main}
\end{equation}
where the uncorrected deficit $q_{\rm u}$ equals $q$ for plain KB and zero for the other three operators.

Equation \eqref{main} holds at finite $x$. If $\varepsilon$ is not a zero-boundary level of either problem, the resolvent elements stay finite as $x\to0$. This answers (b): the error is of order $x$ for plain KB, $x^2$ for one-projector ultrasoft and norm-conserving KB, and $x^4$ for two-projector ultrasoft. A higher order would need a vanishing coefficient, and the numerically determined orders show that none vanishes here.

\subsection{Errors one hartree above the reference}

At $E=0.875$ hartree the true value is $L=-1.7249$ bohr$^{-1}$, and in atomic units $G_1=0.52887$ and $G_2=0.176084$. With $x=1$, \eqref{main} gives, in bohr$^{-1}$,
\begin{equation}
\begin{aligned}
\text{KB:}\quad&2(0.02321)-2(0.40430-0.52887)\\
&=0.0464+0.2491=0.2956,\\
\text{norm-conserving KB:}\quad&-2(0.51243-0.52887)=0.0329,\\
\text{one-projector ultrasoft:}\quad&-2(0.44968-0.52887)=0.1584,\\
\text{two-projector ultrasoft:}\quad&-2(0.175295-0.176084)=0.0016 .
\end{aligned}
\end{equation}
Relative to $|L|$ these errors are 17\%, 1.9\%, 9.2\% and 0.09\%. In the same order they are 0.559, 0.062, 0.299 and 0.0030 \AA$^{-1}$.

In plain KB the norm term supplies less than a sixth of the error. That does not make the missing overlap unimportant, because $\tilde S$ also enters $\tilde G_1$: restoring it lowers the total from 0.296 to 0.158 bohr$^{-1}$.

The norm-conserving KB operator is about five times more accurate here than the one-projector ultrasoft operator, although both errors are of order $x^2$. The order fixes the power of $x$, while the coefficient depends on the shape of the pseudo wave. By \eqref{main} that coefficient is $-2(\tilde G_1-G_1)$; scaled up from $x=0.01$ hartree it is 0.0037 for norm-conserving KB and 0.027 for one-projector ultrasoft, in atomic units.

\section{Comparison of estimate and solution}

The errors in bohr$^{-1}$ at $x=1$ hartree are compared below. The leading term is $2qx$ for KB; for the ultrasoft operators it is the error at $x=0.01$ hartree scaled up with its power of $x$.

\begin{center}
\begin{tabular}{lccc}
 & estimate & leading term & exact \\
KB & 0.046 & 0.046 & 0.296 \\
ultrasoft, one projector & 0.027 & 0.027 & 0.158 \\
ultrasoft, two projectors & 0.009 & 0.00019 & 0.0016
\end{tabular}
\end{center}

The estimate finds the right powers and the right ranking, but each magnitude is wrong by a factor of about six. For KB the leading term $2qx$ is exact by \eqref{main}, and what fails is its use at one hartree. For one-projector ultrasoft the guessed coefficient $2q/\Delta$ happens to match the true one, $-2(\tilde G_1-G_1)$ at $x\to0$. Nothing derived here ties the two together. With the same rules for the pseudo wave and the local potential the match holds within 10\% for $R$ between 1 and 3 bohr, but it depends on the shape of the pseudo wave: adding $-0.05h$ or $+0.03h$ to $\tilde\phi_1$ changes the ratio of the true coefficient to $2q/\Delta$, with $q$ recomputed for the modified wave, to 1.57 or 0.65. The leading term again falls short at one hartree. For two projectors the guessed coefficient is some fifty times too large, the true coefficient being $-2(\tilde G_2-G_2)$ at $x\to0$, which the guess $2q/\Delta^3$ does not approximate. Growth beyond the leading term then offsets part of this.

The growth comes largely from the pole of $L$. Expanded in the zero-boundary levels $E_k$ of the sphere, $G_n$ is a sum of terms $a_k^2/(E_k-E)$. Keep the lowest level, at distance $\Delta$ from $\varepsilon$ in the true problem and $\tilde\Delta$ in the pseudo problem, and take equal weights $a^2$. Then
\begin{equation}
\tilde G_n-G_n\approx-\frac{a^2(\tilde\Delta-\Delta)}{(\tilde\Delta-x)(\Delta-x)} . \label{pole}
\end{equation}
For one-projector ultrasoft the pole lies at $1.720$ hartree, so $\tilde\Delta=1.845$ hartree. Between $x=0$ and $x=1$ hartree, \eqref{pole} grows by
\begin{equation}
\frac{(1.701)(1.845)}{(0.701)(0.845)}\approx5.3,
\end{equation}
against an actual growth of $0.158/0.0273\approx5.8$, where, here and below, the actual growth is measured from $x=0.01$ hartree. For two projectors, with the pole at $1.580$ hartree, the same formula gives 5.9 against an actual 8.4. There the neglected differences in weights and the higher levels matter more.

At $x=1$ hartree, where the lowest level supplies most of $\tilde G_n-G_n$ for all four operators, \eqref{pole} also accounts for the sign. All four operators place the pole too high, by 0.184 hartree for KB, 0.144 for one-projector ultrasoft, 0.034 for norm-conserving KB and 0.004 for two projectors. With equal weights and for $E$ below both poles, a higher pseudo pole makes $\tilde G_n-G_n$ negative and the error positive, and the shifts rank the operators as the errors do. Near the reference energy the picture is weaker: for norm-conserving KB and for two projectors the difference in weights cancels most of the lowest-level term, and the higher levels supply about 90\% and 57\% of the coefficient.

The comparison has limits. Close to a pole, $\tilde L-L$ grows without bound even for a good operator, and the pole shift is then the better measure. The construction fails if $B$ is singular, and $\tilde S$ must be positive; its smallest eigenvalue in the basis used is 0.98 for two projectors. The numbers belong to this radius, local potential and pseudization rule, in one channel of a fixed potential. They do not measure transferability between chemical environments, where the potential itself changes. The numerical check compares \eqref{main} with independently computed logarithmic derivatives for all four operators and confirms the orders in $x$.

\section*{Numbers as computed}
\begin{verbatim}
Z = 1, R = 2.0 bohr, eps = -0.125 hartree
test energy E = 0.875 hartree, x = 1.0 hartree
V_loc coefficients of r^0 r^2 r^4 (a.u.): -0.937500 0.156250 -0.011719
pseudo phi1 / r^2, r^0 r^2 r^4 (a.u.): 0.437500 -0.062500 0.003906
pseudo phi2 / r^2, r^0 r^2 r^4 (a.u.): 0.406532 -0.130318 0.007171
norm-conserving bump amplitude (a.u.): 0.072121
norm of phi1, pseudo phi1, deficit (bohr): 0.583584 0.560373 0.023211
KB B = D (a.u.): -0.028883
NCKB B = D (a.u.): -0.031324
US1 D (a.u.): -0.031784
US2 B11 B12 B21 B22 (a.u.): -0.028883 -0.033677 -0.010465 -0.009636
US2 Q11 Q12 Q22 (a.u.): 0.023211 0.024565 0.023008
US2 D11 D12 D22 (a.u.): -0.031784 -0.013536 0.012053
L at eps, all-electron (1/bohr): 0.500000
L at E, all-electron (1/bohr): -1.724909
G1 G2 all-electron at E (a.u.): 0.528870 0.176084
lowest pole of L, all-electron (hartree): 1.576019
KB L at E (1/bohr): -1.429346
KB error at E: 2.9556e-01 1/bohr = 5.5853e-01 1/angstrom
KB norm term, resolvent term (1/bohr): 4.6422e-02 2.4914e-01
KB pseudo G (a.u.), lowest pole (hartree): 0.404300 1.759966
KB smallest overlap eigenvalue, order: 1.0000 1.0002
KB error at x = 0.01, 0.1 hartree (1/bohr): 4.7029e-04 5.3031e-03
US1 L at E (1/bohr): -1.566528
US1 error at E: 1.5838e-01 1/bohr = 2.9930e-01 1/angstrom
US1 norm term, resolvent term (1/bohr): 0.0000e+00 1.5838e-01
US1 pseudo G (a.u.), lowest pole (hartree): 0.449680 1.720137
US1 smallest overlap eigenvalue, order: 1.0000 2.0002
US1 error at x = 0.01, 0.1 hartree (1/bohr): 2.7305e-06 3.0582e-04
US2 L at E (1/bohr): -1.723332
US2 error at E: 1.5770e-03 1/bohr = 2.9801e-03 1/angstrom
US2 norm term, resolvent term (1/bohr): 0.0000e+00 1.5770e-03
US2 pseudo G (a.u.), lowest pole (hartree): 0.175295 1.580301
US2 smallest overlap eigenvalue, order: 0.9806 4.0002
US2 error at x = 0.01, 0.1 hartree (1/bohr): 1.8795e-12 2.1631e-08
NCKB L at E (1/bohr): -1.692036
NCKB error at E: 3.2873e-02 1/bohr = 6.2122e-02 1/angstrom
NCKB norm term, resolvent term (1/bohr): 4.5918e-41 3.2873e-02
NCKB pseudo G (a.u.), lowest pole (hartree): 0.512434 1.610356
NCKB smallest overlap eigenvalue, order: 1.0000 2.0002
NCKB error at x = 0.01, 0.1 hartree (1/bohr): 3.6723e-07 4.2560e-05
|error US1| / |error KB| at E: 0.53586
|error US2| / |error KB| at E: 0.00534
|error NCKB| / |error KB| at E: 0.11122
\end{verbatim}
